# Charge dispersion of the transmon: limits and scaling

## Conventions and dimensional analysis

I take the Cooper-pair box with $E_C=e^2/2C_\Sigma$, where $C_\Sigma$ is the total island capacitance, and the offset charge $n_g$ counted in Cooper pairs:

$$H=4E_C(\hat n-n_g)^2-E_J\cos\varphi,\qquad \hat n=-i\,\partial_\varphi,\qquad \psi(\varphi+2\pi)=\psi(\varphi).$$

Since $\hat n$ and $\varphi$ have no dimension, two energies and one pure number fix the spectrum. Hence

$$E_m=E_C\,a_m(r,n_g),\qquad r=E_J/E_C .$$

I set $\psi=e^{in_g\varphi}\chi$ and $\varphi=2x$. The Schrödinger equation becomes Mathieu's equation,

$$\chi''+(a-2q\cos 2x)\chi=0,\qquad a=E/E_C,\qquad q=-r/2,$$

with $\chi(x+\pi)=e^{-2\pi i n_g}\chi(x)$. The characteristic exponent is therefore $\nu=-2n_g$ modulo 2, and its sign does not affect $a$. In the extended zone, for $0<n_g<1/2$, level $m$ has $|\nu|=m+2n_g$ for even $m$ and $|\nu|=m+1-2n_g$ for odd $m$.

Shifting $n_g$ by 1 relabels the charges, and reversing its sign reverses $n$. A large $n_g$ thus reduces to $0\le n_g\le 1/2$. My measure of charge sensitivity is the signed width

$$\epsilon_m=E_m(1/2)-E_m(0).$$

## Small $r$: charge states

At $r=0$ the energies are $E_C\nu^2$, so $\epsilon_m=(-1)^m(2m+1)E_C$. The Josephson term couples $\nu$ to $\nu\pm2$ with amplitude $-E_J/2$. Away from degeneracies, second-order perturbation theory gives

$$\frac{E}{E_C}=\nu^2+\frac{r^2}{4}\left[\frac{1}{\nu^2-(\nu+2)^2}+\frac{1}{\nu^2-(\nu-2)^2}\right]=\nu^2+\frac{r^2}{8(\nu^2-1)} .$$

For the ground level at small $n_g$ this is $-r^2/8+4n_g^2(1-r^2/8)$, to second order in each variable.

Near $n_g=1/2+\delta$ the two lowest charge states need a degenerate treatment. Their $2\times2$ block has eigenvalues

$$\frac{E_\pm}{E_C}=1+4\delta^2\pm\sqrt{16\delta^2+r^2/4}.$$

The charge splitting $8|\delta|$ equals the Josephson splitting $r$ at $|\delta|=r/8$. That is the crossover in $n_g$ between charge states and their superpositions.

At $\delta=0$ each of the two states also couples to one state at $\nu^2=9$, which lowers it by $(r/2)^2/8=r^2/32$. Subtracting the ground energy at $n_g=0$, I find

$$\frac{\epsilon_0}{E_C}=1-\frac r2+\frac{3r^2}{32}+O(r^3).$$

At the trial ratio $r=$ 0.1 this gives 0.95094, and diagonalisation gives 0.95094.

## Large $r$: the levels

The natural large parameter is $\lambda=\sqrt{r/2}$. With $s=2m+1$ I write

$$a=-2\lambda^2+2\lambda s+c+O(1/\lambda).$$

Close to the well at $x=0$ I use $\xi=\sqrt{2\lambda}\,x$:

$$-y_{\xi\xi}+\left(\xi^2-\frac{\xi^4}{6\lambda}+\dots\right)y=\left(s+\frac{c}{2\lambda}+\dots\right)y .$$

The leading solution is $H_m(\xi)e^{-\xi^2/2}$, which fixes $s=2m+1$.

Under the barrier, $0<x<\pi$, I put $W=e^{2\lambda\cos x}F$. Mathieu's equation becomes

$$-4\lambda\sin x\,F'+2\lambda(s-\cos x)F+cF+F''=0 .$$

The leading order gives

$$F_0=\frac{[\tan(x/2)]^{s/2}}{\sqrt{\sin x}} .$$

With $F=F_0(1+f_1/\lambda+\dots)$, the next order gives

$$f_1'=\frac{1}{4\sin x}\left[c-\frac14+\frac{s^2+3-4s\cos x}{4\sin^2x}\right].$$

Its integral contains $\ln\tan(x/2)$ with a coefficient proportional to $c-1/4+(s^2+3)/8$. The solution near the well is a polynomial times a Gaussian at this order and has no logarithm, so the coefficient must vanish. Thus $c=-(s^2+1)/8$ and

$$f_1=\frac{4s-(s^2+3)\cos x}{32\sin^2x}.$$

The levels, apart from exponentially small terms, are

$$E_m=-E_J+\sqrt{8E_JE_C}\left(m+\tfrac12\right)-\frac{E_C}{4}(2m^2+2m+1)+O(E_C/\lambda).$$

The leading anharmonicity $(E_2-E_1)-(E_1-E_0)$ is therefore $-E_C$. Relative to the plasma energy $\sqrt{8E_JE_C}$ its magnitude scales as $r^{-1/2}$.

## Large $r$: the dispersion

**Width from the barrier.** Let $y_p$ and $y_a$ be the solutions of level $m$ at $n_g=0$ (periodic in $x\to x+\pi$) and at $n_g=1/2$ (antiperiodic), both with parity $(-1)^m$ about $x=0$. I multiply each equation by the other solution, subtract, and integrate from 0 to $\pi/2$:

$$(a_p-a_a)\int_0^{\pi/2}y_ay_p\,dx=\left[y_a'y_p-y_p'y_a\right]_{x=\pi/2}.$$

The lower limit drops out by parity. For even $m$, $y_p=W(x)+W(\pi-x)$ and $y_a=W(x)-W(\pi-x)$ near the barrier centre. For odd $m$ the two combinations are exchanged. To leading exponential order,

$$\frac{\epsilon_m}{E_C}=(-1)^m\,\frac{-8\,W(\pi/2)W'(\pi/2)}{\int_{-\pi/2}^{\pi/2}W^2dx},$$

where in the integral $W$ is continued through the well with its parity.

At $x=\pi/2$ I have $F=1+s/(8\lambda)$ and $F'/F=s/2$ to the orders needed. Hence

$$-WW'=2\lambda\left(1+\frac{s}{4\lambda}\right)\left(1-\frac{s}{4\lambda}\right)=2\lambda\,[1+O(\lambda^{-2})].$$

The numerator has no first correction.

**Leading norm.** For small $x$, $F_0\to2^{-m-1/2}x^m$. Matching to the highest power of $H_m$ gives

$$W\simeq e^{2\lambda}\,2^{-m-1/2}(8\lambda)^{-m/2}H_m(\xi)e^{-\xi^2/2}.$$

With $\int H_m^2e^{-\xi^2}d\xi=2^mm!\sqrt\pi$ the width is

$$\epsilon_m^{(0)}=(-1)^mE_C\frac{2^{4m+5}}{m!}\sqrt{\frac2\pi}\left(\frac{E_J}{2E_C}\right)^{m/2+3/4}e^{-\sqrt{8E_J/E_C}} .$$

**First correction.** The quartic term adds $\lambda^{-1}[H_{m+4}/768+(2m+3)H_{m+2}/96]$ to $H_m$, plus lower Hermite polynomials. These additions are orthogonal to $H_m$, so they leave the norm unchanged at order $1/\lambda$. They do change the coefficient of $\xi^m$, relative to $2^m$, by $I/\lambda$, where

$$I=\frac{(m+1)(m+2)(m+3)(m+4)}{1536}-\frac{(2m+3)(m+1)(m+2)}{96}.$$

Expanding the barrier solution at fixed $\xi$, I find the corresponding coefficient

$$O=\frac{m^2+5m+3}{48}-\frac{(2m+3)m(m-1)}{192}+\frac{m(m-1)(m-2)(m-3)}{1536}.$$

The first term is the constant part of $f_1$ at small $x$. The other two are products of the small-$x$ corrections to $F_0$ and to the exponential with the lower powers in $H_m$. Matching multiplies the amplitude of $W$ in the well by $1+(O-I)/\lambda$, and the norm by $1+2(O-I)/\lambda$. The algebra collapses to

$$\epsilon_m=\epsilon_m^{(0)}\left[1-\frac{6m^2+14m+7}{32\lambda}+O(\lambda^{-2})\right].$$

**Shape in $n_g$.** Let $D(a)$ be the trace of the transfer matrix of Mathieu's equation over one period $\pi$. Floquet's theorem gives $D(a)=2\cos2\pi n_g$. When the band is narrow enough for $D$ to be linear across it, I can expand about $n_g=1/4$, where $D=0$, and fix the slope by the width:

$$E_m(n_g)=E_m(1/4)-\frac{\epsilon_m}{2}\cos(2\pi n_g).$$

At small $n_g$ the ground level then rises as $\pi^2\epsilon_0n_g^2$, which replaces the charging parabola $4E_Cn_g^2$.

## Scaling and crossovers

Two relations follow from the leading width:

$$\frac{\partial\ln|\epsilon_m^{(0)}/E_C|}{\partial\ln r}=\frac m2+\frac34-\sqrt{2r},\qquad \frac{\epsilon^{(0)}_{m+1}}{\epsilon^{(0)}_m}=-\frac{16\lambda}{m+1}.$$

At $r=$ 50 the logarithmic slope for $m=0$ is −9.25, against $-1/2$ for the leading relative anharmonicity. Raising $r$ therefore suppresses charge sensitivity much faster than it suppresses anharmonicity.

Two scales bound the tunnelling regime.

- **Barrier top.** The Bohr–Sommerfeld rule at $E=E_J$ gives $m+1/2=4\lambda/\pi$, so level $m$ reaches the top at $r_m^{\rm top}=\pi^2(2m+1)^2/32$.
- **Correction of order one.** The first correction to the width equals 1 in magnitude at $r_m^{\rm corr}=(6m^2+14m+7)^2/512$.

The first scale grows as $m^2$ and the second as $m^4$ for large $m$. A high level can thus lie below the barrier while its leading width formula is already poor.

| $m$ | $r_m^{\rm top}$ | $r_m^{\rm corr}$ |
|---|---|---|
| 0 | 0.308 | 0.0957 |
| 1 | 2.78 | 1.42 |
| 2 | 7.71 | 6.80 |
| 3 | 15.1 | 20.7 |

The order of the two scales reverses between $m=2$ and $m=3$.

## Numbers at $E_J/E_C=$ 50

Here $\lambda=$ 5, and the semiclassical count $4\lambda/\pi$ is 6.37. Levels 0 to 3 lie below the barrier top. I diagonalised $H$ with charges from $-$15 to 15. All energies in the next two tables are in units of $E_C$.

| $m$ | $E_m(1/4)$, diagonalised | $E_m$, expansion through order $E_C$ |
|---|---|---|
| 0 | -40.26 | -40.25 |
| 1 | -21.31 | -21.25 |
| 2 | -3.52 | -3.25 |
| 3 | 12.98 | 13.75 |

| $m$ | $\epsilon_m$, diagonalised | $\epsilon_m^{(0)}$ | with first correction |
|---|---|---|---|
| 0 | 5.62 × 10⁻⁷ | 5.88 × 10⁻⁷ | 5.63 × 10⁻⁷ |
| 1 | −3.91 × 10⁻⁵ | −4.71 × 10⁻⁵ | −3.91 × 10⁻⁵ |
| 2 | 0.00122 | 0.00188 | 0.00119 |
| 3 | −0.0224 | −0.0502 | −0.0179 |

The signs alternate as derived. The first correction brings every one of the four widths closer to the diagonalised value. For level 3 the leading formula overestimates the width by a factor 2.24, so there I use the diagonalised value.

The cosine holds better than the leading amplitude. For level 3 the midpoint of the two band edges differs from $E_3(1/4)$ by 0.0966 percent of the width. The diagonalised anharmonicity at $n_g=1/4$ is −1.15 $E_C$, against the leading value $-E_C$.

To convert to frequency I take an assumed model value $E_C/2\pi\hbar=$ 2.5 × 10⁸ Hz. The 0–1 transition frequency then varies over the full range of $n_g$ by 9910 Hz, and level 3 by 5.60 × 10⁶ Hz. At fixed $r$ both numbers scale linearly with $E_C$.